# Coupled plasmon and longitudinal optical modes of a doped polar monolayer

## The choice of mode frequency

A calculation of polar-optical scattering or of an energy-loss spectrum in a doped monolayer needs the frequencies of the longitudinal modes. One may use the longitudinal optical (LO) phonon of the undoped layer, or the two modes formed when that phonon couples to the plasmon. The choice depends on wave number and carrier density. At high carrier density, once the plasmon has risen through the optical phonon, the lower mode lies near the transverse optical (TO) frequency, not near the undoped LO frequency. In the local model treated here it stays below the TO frequency and saturates at a value fixed by the density.

## Model and conventions

The layer has one isotropic in-plane optical mode, with TO frequency $\omega_T$, Born charge $Z$, reduced mass $\mu$ and unit-cell area $A$. It also holds $n$ electrons per area in a parabolic band of mass $m$. Atomic Gaussian units are used, with $\hbar=e=m_e=1$, so a frequency is also an energy. Fields vary as $e^{i(qx-\omega t)}$ with $q>0$.

"Neglecting electronic screening" needs a precise meaning. What is dropped is the polarizability of the layer's filled bands, denoted $\alpha_\infty$. The dynamic response of the doped carriers must be kept, because it produces the plasmon. Landau damping, the decay of a mode into electron-hole pairs, is neglected, as are exchange and correlation among the carriers, collisions, retardation and the dispersion of the TO phonon. These omissions are sized below.

## The field of a polarization wave

A longitudinal sheet polarization $P$ carries the sheet charge $\rho=-\partial_xP=-iqP$. Away from the sheet the potential obeys $\partial_z^2\phi=q^2\phi$, so it decays as $\phi_0e^{-q|z|}$. If the half-spaces have permittivities $\epsilon_1$ and $\epsilon_2$, the jump of $\epsilon\,\partial_z\phi$ across the sheet gives

$$-(\epsilon_1+\epsilon_2)q\phi_0=-4\pi\rho,\qquad
\phi_0=\frac{2\pi\rho}{\kappa q},\qquad \kappa=\frac{\epsilon_1+\epsilon_2}{2}.$$

The in-plane field is therefore

$$E=-iq\phi_0=(-iq)(-iq)\frac{2\pi P}{\kappa q}=-xP,
\qquad x=\frac{2\pi q}{\kappa}. \tag{1}$$

The minus sign means that the field opposes the net polarization. Its strength vanishes linearly with $q$. A transverse wave has no charge density and so no such field.

## Ions and carriers

Let $u$ be the relative ionic displacement. The short-range forces are contained in $\omega_T$, and the long-range field adds a force $ZE$:

$$-\mu\omega^2u=-\mu\omega_T^2u+ZE.$$

Solving for $u$ gives the ionic polarization,

$$P_{\rm ion}=\frac{Zu}{A}=\frac{S}{\omega_T^2-\omega^2}E,
\qquad S=\frac{Z^2}{\mu A}. \tag{2}$$

Without carriers, inserting (2) into (1) gives $1=-xS/(\omega_T^2-\omega^2)$, or $\omega_{LO}^2=\omega_T^2+xS$. The LO and TO modes thus meet at $q=0$.

An electron has charge $-1$, so its displacement $s$ obeys $-m\omega^2s=-E$, and $s=E/(m\omega^2)$. Hence

$$P_{\rm el}=-ns=-\frac{D}{\omega^2}E,\qquad D=\frac nm. \tag{3}$$

With carriers alone, (1) gives the plasmon $\omega_p^2=xD$.

Equation (3) treats every electron as initially at rest. To find when this is allowed, apply a potential energy $Ue^{i(qx-\omega t)}$ to free electrons with energies $\varepsilon_k$ and occupations $f_k$. To first order, the density-matrix element between $k$ and $k+q$ obeys

$$\omega\,\rho_{k+q,k}=(\varepsilon_{k+q}-\varepsilon_k)\rho_{k+q,k}+(f_k-f_{k+q})U.$$

The density response $\Pi=\delta n/U$ is therefore

$$\Pi=2\int\!\frac{d^2k}{(2\pi)^2}\,
\frac{f_k-f_{k+q}}{\omega-(\varepsilon_{k+q}-\varepsilon_k)}. \tag{4}$$

Shift $k\to k-q$ in the part containing $f_{k+q}$, and set $v_x=k_x/m$, $b=q^2/2m$. The two parts combine through $1/(a-b)-1/(a+b)=2b/(a^2-b^2)$ with $a=\omega-qv_x$:

$$\Pi=2\int\!\frac{d^2k}{(2\pi)^2}f_k\,
\frac{q^2/m}{(\omega-qv_x)^2-b^2}
\simeq\frac{nq^2}{m\omega^2}
\left[1+\frac{3q^2\langle v_x^2\rangle}{\omega^2}+\frac{b^2}{\omega^2}\right].$$

The term linear in $v_x$ averages to zero. Since $U=-\phi$, the charge is $\rho=-\delta n=\Pi\phi$. With $\rho=-iqP$ and $\phi=iE/q$ this gives $P_{\rm el}=-(\Pi/q^2)E$. Its leading term is (3), valid when $\omega$ is large compared with $qv_x$ for the occupied states and with $b$.

## The two branches

Adding (2) and (3) and inserting the sum into (1), with $E\ne0$, gives

$$\frac1x+\frac{S}{\omega_T^2-\omega^2}-\frac{D}{\omega^2}=0. \tag{5}$$

Write $W=\omega^2$ and $W_T=\omega_T^2$. Multiplication by $xW(W_T-W)$ gives

$$W(W_T-W)+xSW-xD(W_T-W)=0.$$

Collecting powers and reversing the sign,

$$f(W)=W^2-W[W_T+x(S+D)]+xDW_T=0, \tag{6}$$

$$\omega_\pm^2=\tfrac12\left\{W_T+x(S+D)\pm
\sqrt{[W_T+x(S+D)]^2-4xDW_T}\right\}.$$

The signs of $f$ locate the roots:

$$f(0)=xDW_T>0,\qquad
f(W_T)=-xSW_T<0,\qquad f(W\to\infty)>0.$$

One root lies between zero and $W_T$, the other above $W_T$. Neither is at $0$ or $W_T$, so the multiplication introduced no false root. In this model, for nonzero $Z$, finite $n>0$ and $q>0$,

$$\omega_-<\omega_T<\omega_+ .$$

**Small wave number.** When $x(S+D)\ll W_T$, the upper root is close to $W_T$. The product of the roots is $xDW_T$, so $\omega_-^2\simeq xD$: the lower mode is the plasmon. The sum of the roots then gives $\omega_+^2\simeq W_T+xS$, the undoped LO mode.

## Saturation of the lower branch

Rewrite (5) as

$$\frac1x=G(W),\qquad G(W)=\frac DW-\frac{S}{W_T-W}. \tag{7}$$

Between zero and $W_T$,

$$G'(W)=-\frac D{W^2}-\frac S{(W_T-W)^2}<0.$$

As $q$ grows, $1/x$ falls, so the solution $W$ must rise. The lower branch is monotonic. Its limit as $x\to\infty$ satisfies $G=0$, or $D(W_T-W)=SW$:

$$\boxed{\omega_\infty=\omega_T\sqrt{\frac D{D+S}}
=\frac{\omega_T}{\sqrt{1+n_S/n}}<\omega_T,
\qquad n_S=mS=\frac{mZ^2}{\mu A}.} \tag{8}$$

The surroundings enter through $x$ and not through this limit. They set how fast it is approached. From (8), $W_T-W_\infty=W_TS/(D+S)$, and therefore

$$|G'(W_\infty)|=\frac{(D+S)^2}{W_T^2}\left(\frac1D+\frac1S\right)
=\frac{(D+S)^3}{W_T^2DS}.$$

Linearizing (7) gives $W_\infty-W=1/(x|G'(W_\infty)|)$. Division by $W_\infty=W_TD/(D+S)$ yields

$$\frac{\omega_\infty^2-\omega_-^2}{\omega_\infty^2}
\simeq\frac{q_s}{q}\frac{S}{D+S},
\qquad q_s=\frac{\kappa\omega_T^2}{2\pi(D+S)}. \tag{9}$$

This needs $q\gg q_s$, so that $W_\infty-W$ is small compared with $W_T-W_\infty$.

**Heavy and light doping.** For $n\gg n_S$, expansion of (8) gives $\omega_T-\omega_\infty\simeq\omega_Tn_S/(2n)$, so the gap closes as carriers are added. For $n\ll n_S$, $\omega_\infty\simeq\omega_T\sqrt{n/n_S}$, and the formal limit lies far below $\omega_T$. At low density, however, it may be reached only where (3) has failed.

## Why the mode lies below the TO frequency

Below $\omega_T$, (2) shows that the ions polarize along the field, while (3) shows that the carriers polarize against it. From (1) and (2),

$$\frac{P_{\rm ion}+P_{\rm el}}{P_{\rm ion}}
=-\frac{\omega_T^2-\omega_-^2}{xS}
\;\longrightarrow\;-\frac{q_s}{q}. \tag{10}$$

The two polarizations cancel in the limit. The ratio is negative at every $q$, so the carriers always overcompensate the ions. The excess is small compared with the ionic polarization only for $q\gg q_s$.

The field does not vanish, because $x$ grows as the net polarization shrinks. The ionic equation gives $ZE=\mu(\omega_T^2-\omega_-^2)u$. This force points along the displacement, so it weakens the restoring force and puts the mode below $\omega_T$.

## Interband screening restored

The filled bands add $\alpha_\infty E$ to $P$. Equation (1) becomes $E(1+2\pi q\alpha_\infty/\kappa)=-(2\pi q/\kappa)(P_{\rm ion}+P_{\rm el})$, so all results up to (7) hold with

$$x=\frac{2\pi q}{\kappa+2\pi q\alpha_\infty}. \tag{11}$$

Now $x$ cannot exceed $1/\alpha_\infty$. Since $\omega_-$ rises with $x$, the ceiling is lower than (8). It is the lower root of (6) at $x=1/\alpha_\infty$. Neglecting interband screening is thus not what puts the branch below $\omega_T$.

## Worked example: a planar AlN monolayer

The parameters are rough values typical of a suspended planar AlN monolayer, not a first-principles result: $\omega_T=0.100$ eV, $Z=2.5$, lattice constant 3.1 Å, $m=0.5$ and $\kappa=1$. The doping is hypothetical, $n=1.0\times10^{-3}$ Å$^{-2}$, or $1.0\times10^{13}$ cm$^{-2}$.

The hexagonal cell area is $A=(\sqrt3/2)(3.1)^2=8.32$ Å$^2$. Atomic masses 26.98 and 14.01 u give $\mu=26.98\times14.01/40.99=9.22$ u. Converted to atomic units, $S=Z^2/(\mu A)=1.251\times10^{-5}$ and $D=n/m=5.601\times10^{-4}$, so $D/S=44.8$. Equation (8) gives

$$\omega_\infty=0.100\sqrt{\frac{44.8}{45.8}}=0.0989\ {\rm eV}=98.9\ {\rm meV},$$

which is 0.0011 eV below $\omega_T$. The scale density is $n_S=2.23\times10^{-5}$ Å$^{-2}$ ($2.23\times10^{11}$ cm$^{-2}$), and (9) gives $q_s=0.0071$ Å$^{-1}$ (0.071 nm$^{-1}$).

At $q=0.02$ Å$^{-1}$ the bare plasmon lies at 0.16606 eV and the undoped LO mode at 0.10303 eV. Hence $xD=0.16606^2=0.02758$ eV$^2$ and $xS=0.10303^2-0.100^2=0.00062$ eV$^2$. The sum of the roots of (6) is $0.01+0.02758+0.00062=0.03820$ eV$^2$, and their product is $2.758\times10^{-4}$ eV$^4$. The roots are 0.00967 and 0.0285 eV$^2$, giving $\omega_-=0.0983$ eV and $\omega_+=0.169$ eV.

The other rows follow in the same way. The last column is the ratio in (10).

| $q$ (Å$^{-1}$) | $\omega_-$ (eV) | $\omega_+$ (eV) | $\omega_p$ (eV) | net/ionic |
|---|---|---|---|---|
| 0.002 | 0.0523 | 0.1004 | 0.0525 | −118 |
| 0.005 | 0.0812 | 0.1022 | 0.0830 | −22 |
| 0.010 | 0.0967 | 0.1214 | 0.1174 | −2.1 |
| 0.020 | 0.0983 | 0.1689 | 0.1661 | −0.54 |
| 0.040 | 0.0987 | 0.2380 | 0.2349 | −0.21 |

At the two smallest wave numbers the lower mode follows the plasmon, and its polarization is mainly electronic. The plasmon crosses 0.100 eV between 0.005 and 0.010 Å$^{-1}$. Beyond that the upper mode follows the plasmon, and the lower one flattens. The ratio at 0.040 Å$^{-1}$ is still somewhat larger in size than its asymptotic value $q_s/q=0.18$.

## Where saturation can be reached

For free electrons at zero temperature, two spin states per orbital give $n=k_F^2/2\pi$, so $v_F=\sqrt{2\pi n}/m$. Pair excitations reach up to $[(k_F+q)^2-k_F^2]/2m=v_Fq+q^2/2m$. This edge keeps rising while $\omega_-$ flattens, so the ideal branch must meet it. The crossing $q_L$, found numerically from the local branch, is listed below with the other parameters fixed.

| $n$ (Å$^{-2}$) | $\omega_\infty$ (eV) | $q_s$ (Å$^{-1}$) | $q_L$ (Å$^{-1}$) | $\omega_-(q_L)$ (eV) |
|---|---|---|---|---|
| $1\times10^{-4}$ | 0.0904 | 0.059 | 0.081 | 0.0807 |
| $3\times10^{-4}$ | 0.0965 | 0.023 | 0.076 | 0.0952 |
| $1\times10^{-3}$ | 0.0989 | 0.0071 | 0.059 | 0.0988 |

At the highest density the local branch almost saturates before the edge. At the lowest it is still 0.010 eV short. The densities with the larger gap are therefore those at which the plateau is harder to reach. Even at the highest density the local branch is only a guide near the edge. With the free-electron response (4) at 300 K, the mode passes $\omega_\infty$ near $q=0.03$ Å$^{-1}$ and keeps rising instead of flattening.

Beyond the edge the sign of the shift can reverse. For static fields and free electrons, each term of (4) is negative or zero, because $f_k-f_{k+q}$ has the sign of $\varepsilon_{k+q}-\varepsilon_k$. The carrier polarizability $-\Pi/q^2$ is then positive: the carriers screen the ions and do not overcompensate them. At finite frequency, replacing $-D/\omega^2$ by $-\Pi/q^2$ in (5) gives

$$\omega^2=\omega_T^2+\frac{S}{1/x-\Pi/q^2}.$$

For the main density I take $q=0.119$ Å$^{-1}$, twice $q_L$, and evaluate (4) by numerical integration at 300 K and $\omega=\omega_T$. The result is a damped phonon at 0.1010 eV, above $\omega_T$, with full width 0.0027 eV. The plateau below $\omega_T$ is thus a property of the local response and does not continue to arbitrary $q$ in a free-electron gas.

Interactions among the carriers can undo this reversal. A simple estimate replaces $\Pi$ by $\Pi/(1+2\pi G\Pi/\kappa q)$, with the Hubbard local-field factor $G=q/(2\sqrt{q^2+k_F^2})$. The mode at the same $q$ then lies near 0.090 eV, below $\omega_T$, with full width 0.007 eV. Equation (4) alone therefore does not settle the sign of the shift beyond the edge.

## Corrections at one wave number

At $q=0.02$ Å$^{-1}$ and the main density, the ideal mode lies 0.0017 eV below $\omega_T$. The following effects are compared with that gap, each added alone.

**Interband screening.** A rough $\alpha_\infty=1.0$ Å in (11) lowers the mode by 0.00012 eV. The ceiling itself drops to 0.09885 eV.

**Carrier motion.** The thermal energy at 300 K is 0.026 eV, against a zero-temperature Fermi energy $\pi n/m=0.048$ eV, so temperature matters. Solving (5) with the real part of the numerically integrated $\Pi$ raises the mode by 0.00019 eV. The direction agrees with the positive correction to (3), which acts like a larger $D$.

**Exchange and correlation.** The radius $1/\sqrt{\pi n}$ of the area per electron is 17 times the effective Bohr radius $\kappa/m$, so the carriers interact strongly. Adding the Hubbard factor to the free-electron response lowers the mode from 0.0985 to 0.0976 eV. This outweighs the effect of carrier motion and leaves the mode 0.0024 eV below $\omega_T$. At such strong coupling the Hubbard factor is only a rough guide.

**Landau damping.** Let $F(\omega)$ be the left side of (5). A small imaginary part of $\Pi$ gives the full width

$$\Gamma=-\frac{2\,{\rm Im}\,\Pi}{q^2F'(\omega)},\qquad
F'=\frac{2\omega S}{(\omega_T^2-\omega^2)^2}+\frac{2D}{\omega^3}.$$

At 300 K this estimate is below $10^{-11}$ eV for the main density. At $n=1\times10^{-4}$ Å$^{-2}$ and the same $q$ it is 0.0015 eV if taken at the local frequency, 0.0505 eV. For free electrons that overstates the damping, because carrier motion raises the mode to 0.0560 eV, where fewer electrons keep pace with the wave. The complex root of (5) with the free-electron $\Pi$ has a full width of only about 0.0002 eV. Interactions matter here too: with the Hubbard factor the mode falls to about 0.048 eV and its full width rises to about 0.0013 eV. Thermal carriers thus damp the mode before the zero-temperature edge, by an amount that depends strongly on their interactions.

**Collisions.** A friction rate $\gamma$ changes $-D/\omega^2$ to $-D/(\omega^2+i\gamma\omega)\simeq-D/\omega^2+i\gamma D/\omega^3$. To first order the full width is

$$\Gamma=\frac{2\gamma D}{\omega^3F'}=
\frac{\gamma}{1+(S/D)\,\omega^4/(\omega_T^2-\omega^2)^2}.$$

A rough mobility of 200 cm$^2$/Vs gives $\gamma=e/(m\times{\rm mobility})$, or 0.0116 eV as an energy. The denominator is about 20, so the width is 0.0006 eV. The second term of that denominator is the ratio of ionic to carrier kinetic energy, $(P_{\rm ion}^2/S)/(P_{\rm el}^2/D)$, as (2) and (3) show. It is about 19 here, so the carriers hold only about a twentieth of the kinetic energy, and the mode takes only that part of the friction rate. This is so even though the carrier polarization is larger than the ionic one at this $q$.

**Phonon dispersion and retardation.** For an assumed optical bandwidth of 0.02 eV and the form $\sin^2(qa/2)$, with $a$ the lattice constant, the dispersion is 0.00002 eV. It grows as $q^2$ at small $q$. The energy of light at this $q$ is 400 times that of the mode, so retardation is negligible here.

## Relation to a real layer

An electron-doped AlN monolayer channel is a hypothetical case. The density $10^{13}$ cm$^{-2}$ is high but within the range of gated two-dimensional channels. The gap of about 0.001 eV is smaller than the uncertainty of the rough $\omega_T$, so it has meaning only relative to the TO frequency of the same layer. A device breaks the collisionless assumption: at the stated mobility the energy moves by only 0.00002 eV, but the line acquires a width of about a third of the gap at $q=0.02$ Å$^{-1}$. A supported layer also has a larger $\kappa$, which raises $q_s$ in proportion and delays saturation. Polar phonons of the support and screening by a gate are outside the model. For these parameters, the estimates above suggest that the local model gives the lower frequency near $q=0.02$ Å$^{-1}$ to about one percent at the main density. The gap to $\omega_T$ is much less certain, since interactions among the carriers may change it by about half. At a tenth of that density, or beyond the pair edge, carrier motion must be included, and (4) alone is not enough because it omits exchange and correlation.
